# Why burn-in helps capacitors with Weibull shape below one and harms those with shape above one: verification in Python

```python
"""
Result under test: for Weibull lifetimes R(t) = exp(-(t/eta)**beta), the
survivors of a burn-in of equivalent age b have reliability
    R(t|b) = exp(-((b+t)**beta - b**beta)/eta**beta),
which rises with b for beta < 1, is constant for beta = 1, falls for beta > 1.
eta: characteristic life; beta: shape; t: service time after burn-in;
hazard: failure rate per surviving capacitor.
Two causes are tested: selection among unequal capacitors (beta = 1/2) and
accumulation of defects in pairs (beta = 2).
Example parameters are rough round values for 10 nm hafnium zirconium oxide.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar


def cumulative_hazard(age, eta, beta):
    return (age / eta) ** beta


def hazard(age, eta, beta):
    return beta / eta * (age / eta) ** (beta - 1)


def survivor_failure(b, t, eta, beta):
    """Derived formula for failure of burn-in survivors within time t."""
    return -np.expm1(cumulative_hazard(b, eta, beta)
                     - cumulative_hazard(b + t, eta, beta))


def life_probability(start, stop, eta, beta):
    """Integral of the lifetime density over log time; stop None = infinity."""
    upper = np.log(50.0) / beta if stop is None else np.log(stop / eta)
    return quad(lambda z: beta * np.exp(beta * z - np.exp(beta * z)),
                np.log(start / eta), upper,
                epsabs=1e-13, epsrel=1e-11, limit=300)[0]


def reliability_from_density(b, t, eta, beta):
    return (life_probability(b + t, None, eta, beta)
            / life_probability(b, None, eta, beta))


# Conditional reliability and its slope, from the lifetime density
for beta in (0.4, 0.7, 1.0, 1.5, 3.0):
    for b, t in ((0.2, 0.5), (0.6, 0.3)):
        direct = reliability_from_density(b, t, 1.0, beta)
        assert abs(direct - 1 + survivor_failure(b, t, 1.0, beta)) < 1e-9
        step = 1e-3
        slope = (reliability_from_density(b + step, t, 1.0, beta)
                 - reliability_from_density(b - step, t, 1.0, beta)) / (2 * step)
        predicted = direct * (hazard(b, 1.0, beta) - hazard(b + t, 1.0, beta))
        assert abs(slope - predicted) < 1e-4
        if beta == 1.0:
            assert abs(slope) < 1e-7
        else:
            assert slope * (1 - beta) > 0

# Example inputs
thickness_nm = 10.0
use_voltage, burn_voltage = 2.0, 2.8
field_coefficient = 8.0            # cm/MV
burn_hours = 10.0
service = 10.0                     # years of continuous voltage
target_failure = 0.01
hours_per_year = constants.Julian_year / constants.hour
use_field = 10 * use_voltage / thickness_nm      # 1 V/nm = 10 MV/cm
burn_field = 10 * burn_voltage / thickness_nm


def equivalent_age(coefficient):
    return (burn_hours / hours_per_year
            * np.exp(coefficient * (burn_field - use_field)))


acceleration = np.exp(field_coefficient * (burn_field - use_field))
age = equivalent_age(field_coefficient)
shapes = (0.5, 2.0)
lives = {s: service / (-np.log1p(-target_failure)) ** (1 / s) for s in shapes}

print(f"thickness {thickness_nm:.1f} nm")
print(f"use: {use_voltage:.1f} V, {use_field:.1f} MV/cm")
print(f"burn-in: {burn_voltage:.1f} V, {burn_field:.1f} MV/cm, {burn_hours:.0f} h")
print(f"field coefficient {field_coefficient:.1f} cm/MV")
print(f"acceleration factor {acceleration:.1f}")
print(f"equivalent age {age:.4f} years = {age * hours_per_year:.0f} h")
print(f"age / ten-year service {age / service:.4f}")
for s in shapes:
    eta = lives[s]
    print(f"shape {s}: characteristic life {eta:.5g} years")
    fallout = -np.expm1(-cumulative_hazard(age, eta, s))
    print(f"  burn-in fallout {100 * fallout:.4f} %")
    for years in (1.0, service):
        fresh = -np.expm1(-cumulative_hazard(years, eta, s))
        burned = survivor_failure(age, years, eta, s)
        direct = (life_probability(age, age + years, eta, s)
                  / life_probability(age, None, eta, s))
        assert abs(burned - direct) < 1e-9
        assert (fresh - burned) * (1 - s) > 0
        print(f"  {years:.0f} y failures: new {100 * fresh:.4f} %, "
              f"survivors {100 * burned:.4f} %")
    total = -np.expm1(-cumulative_hazard(age + service, eta, s))
    assert total > target_failure
    print(f"  burn-in plus 10 y loss {100 * total:.4f} %")
    print(f"  hazard after burn-in {100 * hazard(age, eta, s):.5f} %/year")
    print(f"  hazard 10 y later {100 * hazard(age + service, eta, s):.5f} %/year")

# Selection: constant failure rates k, distributed as below, give shape 1/2
eta_half = lives[0.5]


def rate_average(function, lowest_rate=None):
    """Average over the distribution of constant rates, on a log grid."""
    scale = 1 / (4 * eta_half)
    start = np.log(scale / 50 if lowest_rate is None else lowest_rate)
    log_rate = np.linspace(start, np.log(scale) + 65, 30001)
    k = np.exp(log_rate)
    density = np.exp(-scale / k) / (2 * np.sqrt(np.pi * eta_half) * k ** 1.5)
    return trapezoid(density * k * function(k), log_rate)


assert abs(rate_average(lambda k: np.ones_like(k)) - 1) < 1e-8
for time in (age, service, eta_half):
    mixed = rate_average(lambda k: np.exp(-k * time))
    assert abs(mixed - np.exp(-cumulative_hazard(time, eta_half, 0.5))) < 1e-8
alive = rate_average(lambda k: np.exp(-k * age))
mean_rate = rate_average(lambda k: k * np.exp(-k * age)) / alive
variance = rate_average(lambda k: k**2 * np.exp(-k * age)) / alive - mean_rate**2
assert abs(mean_rate / hazard(age, eta_half, 0.5) - 1) < 1e-6
step = 1e-4 * age
hazard_slope = (hazard(age + step, eta_half, 0.5)
                - hazard(age - step, eta_half, 0.5)) / (2 * step)
assert abs(-variance / hazard_slope - 1) < 1e-5

# The variance law also on a population of only two kinds
rates, shares = np.array([0.1, 2.0]), np.array([0.7, 0.3])


def log_survival(time):
    return np.log(np.sum(shares * np.exp(-rates * time)))


step = 1e-3
curvature = (log_survival(1 + step) - 2 * log_survival(1)
             + log_survival(1 - step)) / step**2
left = shares * np.exp(-rates)
left /= left.sum()
two_kind_variance = np.sum(left * rates**2) - np.sum(left * rates) ** 2
assert abs(curvature - two_kind_variance) < 1e-5

weak_rate = 1.0
weak_new = rate_average(lambda k: np.ones_like(k), weak_rate)
weak_left = rate_average(lambda k: np.exp(-k * age), weak_rate) / alive
assert weak_left < weak_new
print(f"selection model, weak = rate above {weak_rate:.0f} per year")
print(f"  weak share: new {100 * weak_new:.4f} %, survivors {100 * weak_left:.4f} %")

# Wear: two-cell columns, simulated in separate burn-in and service stages
generator = np.random.default_rng(1)
columns, capacitors = 10000, 400000
cell_rate = 1 / np.sqrt(columns)       # time unit: characteristic life
stage = 0.5
filled = -np.expm1(-cell_rate * stage)  # cell gains a defect in one stage
counts = generator.multinomial(
    columns, [filled**2, 2 * filled * (1 - filled), (1 - filled) ** 2],
    size=capacitors)
survivors = counts[counts[:, 0] == 0]
half_full, empty = survivors[:, 1], survivors[:, 2]
lasting = ((generator.binomial(half_full, filled) == 0)
           & (generator.binomial(empty, filled**2) == 0))
new_reliability = len(survivors) / capacitors
old_reliability = lasting.mean()
new_formula = np.exp(-stage**2)
old_formula = 1 - survivor_failure(stage, stage, 1.0, 2.0)
# tolerance: finite number of columns (about 0.004) plus sampling noise
assert abs(new_reliability - new_formula) < 0.008
assert abs(old_reliability - old_formula) < 0.008
assert abs(half_full.mean() / (2 * columns * cell_rate * stage) - 1) < 0.02
print(f"wear model: {columns} columns, {capacitors} capacitors")
print(f"  burn-in and service each {stage:.1f} characteristic lives")
print(f"  new reliability: simulated {new_reliability:.4f}, Weibull {new_formula:.4f}")
print(f"  survivors: simulated {old_reliability:.4f}, Weibull {old_formula:.4f}")
print(f"  half-finished paths per survivor {half_full.mean():.1f}")

# Sizes of neglected effects, ten-year failures of survivors
print("neglected effects: 10 y survivor failures, shapes 0.5 and 2")
for coefficient in (6.0, 10.0):
    changed_age = equivalent_age(coefficient)
    values = [100 * survivor_failure(changed_age, service, lives[s], s)
              for s in shapes]
    assert values[0] < 100 * target_failure < values[1]
    print(f"  {coefficient:.0f} cm/MV: age {changed_age:.3f} y, "
          f"{values[0]:.3f} %, {values[1]:.3f} %")

temperature, excess, activation_ev = 358.0, 5.0, 0.7
boltzmann_ev = constants.k / constants.e
heat_factor = np.exp(activation_ev / boltzmann_ev
                     * (1 / temperature - 1 / (temperature + excess)))
values = [100 * survivor_failure(age * heat_factor, service, lives[s], s)
          for s in shapes]
print(f"  {temperature:.0f} K, {activation_ev} eV, burn-in {excess:.0f} K hotter:")
print(f"    age x {heat_factor:.3f}, {values[0]:.3f} %, {values[1]:.3f} %")

thickness_spread = 0.2
nodes, weights = np.polynomial.hermite.hermgauss(30)
weights = weights / weights.sum()
local_thickness = thickness_nm + np.sqrt(2) * thickness_spread * nodes
use_speed = np.exp(field_coefficient * (10 * use_voltage / local_thickness - use_field))
burn_speed = np.exp(field_coefficient * (10 * burn_voltage / local_thickness - use_field))
local_age = burn_hours / hours_per_year * burn_speed
print(f"  thickness spread {thickness_spread:.1f} nm (standard deviation):")
for s in shapes:
    def average_survival(total_age):
        return np.sum(weights * np.exp(-cumulative_hazard(total_age, lives[s], s)))
    fresh = 1 - average_survival(service * use_speed)
    burned = 1 - (average_survival(local_age + service * use_speed)
                  / average_survival(local_age))
    assert (fresh - burned) * (1 - s) > 0
    print(f"    shape {s}: new {100 * fresh:.3f} %, survivors {100 * burned:.3f} %")


# Both mechanisms in the same capacitor
def combined_failure(b):
    exponent = sum(cumulative_hazard(b + service, lives[s], s)
                   - cumulative_hazard(b, lives[s], s) for s in shapes)
    return -np.expm1(-exponent)


def hazard_gain(b):
    return sum(hazard(b, lives[s], s) - hazard(b + service, lives[s], s)
               for s in shapes)


best_age = brentq(hazard_gain, 1e-5, service)
search = minimize_scalar(combined_failure, bounds=(1e-5, service),
                         method="bounded", options={"xatol": 1e-8})
assert abs(search.x / best_age - 1) < 1e-3
assert combined_failure(4 * best_age) > combined_failure(best_age)
print("both mechanisms together, 10 y failures:")
print(f"  no burn-in {100 * combined_failure(0.0):.4f} %")
print(f"  after {burn_hours:.0f} h burn-in {100 * combined_failure(age):.4f} %")
print(f"  best burn-in {best_age * hours_per_year / acceleration:.2f} h, "
      f"age {best_age:.4f} y")
print(f"  failures at best {100 * combined_failure(best_age):.4f} %")
print(f"  at four times the best {100 * combined_failure(4 * best_age):.4f} %")

print("no test failed")
```

Output:

```
thickness 10.0 nm
use: 2.0 V, 2.0 MV/cm
burn-in: 2.8 V, 2.8 MV/cm, 10 h
field coefficient 8.0 cm/MV
acceleration factor 601.8
equivalent age 0.6866 years = 6018 h
age / ten-year service 0.0687
shape 0.5: characteristic life 99001 years
  burn-in fallout 0.2630 %
  1 y failures: new 0.3173 %, survivors 0.1493 %
  10 y failures: new 1.0000 %, survivors 0.7726 %
  burn-in plus 10 y loss 1.0336 %
  hazard after burn-in 0.19178 %/year
  hazard 10 y later 0.04861 %/year
shape 2.0: characteristic life 99.749 years
  burn-in fallout 0.0047 %
  1 y failures: new 0.0100 %, survivors 0.0238 %
  10 y failures: new 1.0000 %, survivors 1.1365 %
  burn-in plus 10 y loss 1.1412 %
  hazard after burn-in 0.01380 %/year
  hazard 10 y later 0.21481 %/year
selection model, weak = rate above 1 per year
  weak share: new 0.1793 %, survivors 0.0268 %
wear model: 10000 columns, 400000 capacitors
  burn-in and service each 0.5 characteristic lives
  new reliability: simulated 0.7791, Weibull 0.7788
  survivors: simulated 0.4764, Weibull 0.4724
  half-finished paths per survivor 99.2
neglected effects: 10 y survivor failures, shapes 0.5 and 2
  6 cm/MV: age 0.139 y, 0.890 %, 1.028 %
  10 cm/MV: age 3.401 y, 0.576 %, 1.674 %
  358 K, 0.7 eV, burn-in 5 K hotter:
    age x 1.367, 0.740 %, 1.187 %
  thickness spread 0.2 nm (standard deviation):
    shape 0.5: new 1.016 %, survivors 0.782 %
    shape 2.0: new 1.245 %, survivors 1.431 %
both mechanisms together, 10 y failures:
  no burn-in 1.9900 %
  after 10 h burn-in 1.9004 %
  best burn-in 5.87 h, age 0.4031 y
  failures at best 1.8913 %
  at four times the best 1.9886 %
no test failed
```
